# Piezoelectric coefficients of an AlN film clamped in its plane: verification in Python

```python
"""Piezoelectric coefficients of a film clamped in its plane.

Result under test, for a 6mm film with polar axis 3 along the normal:
  d33f = d33 - 2 d31 s13/(s11+s12) = e33/C33
  e31f = d31/(s11+s12)             = e31 - e33 C13/C33
S: engineering strain, T: stress (tensile positive), E: field along 3,
C, s: stiffness and compliance at constant field, D: electric displacement,
d, e: piezoelectric strain and stress coefficients.
Laws: S = s T + d E and T = C S - e E. Voigt order 1..6 is index 0..5.
SI units are used inside; rough rounded inputs have the size of AlN.
"""
import numpy as np
import sympy as sp
from scipy.constants import physical_constants, e as charge

GPA = 1e9
PM = 1e-12


def hexagonal(c11, c12, c13, c33, c44):
    c = np.zeros((6, 6))
    c[:3, :3] = [[c11, c12, c13], [c12, c11, c13], [c13, c13, c33]]
    c[3, 3] = c[4, 4] = c44
    c[5, 5] = (c11 - c12) / 2
    return c


def respond(c, e, field=0.0, fixed=None, stress=None):
    """Solve for strain, stress and piezoelectric part of D3.

    fixed maps strain indices to imposed values; the other components
    carry the given stress (zero by default).
    """
    fixed = fixed or {}
    applied = np.zeros(6) if stress is None else np.array(stress, float)
    strain = np.zeros(6)
    for index, value in fixed.items():
        strain[index] = value
    free = [i for i in range(6) if i not in fixed]
    load = applied + e * field - c @ strain
    strain[free] = np.linalg.solve(c[np.ix_(free, free)], load[free])
    return strain, c @ strain - e * field, e @ strain


def film_formulas(c, e):
    """Headline formulas from compliance and d coefficients."""
    s = np.linalg.inv(c)
    d = s @ e
    planar = s[0, 0] + s[0, 1]
    return d[2] - 2 * d[0] * s[0, 2] / planar, d[0] / planar


# Inputs: rough AlN-sized constants
c11, c12, c13, c33, c44 = np.array([400, 140, 110, 390, 120]) * GPA
e31, e33 = -0.6, 1.5
C = hexagonal(c11, c12, c13, c33, c44)
e_row = np.array([e31, e31, e33, 0, 0, 0])
assert np.linalg.eigvalsh(C).min() > 0
s = np.linalg.inv(C)
d = s @ e_row
d33f, e31f = film_formulas(C, e_row)

# Converse effect: solve the clamped film directly in strain variables
clamp = {0: 0.0, 1: 0.0, 5: 0.0}
strain_c, stress_c, _ = respond(C, e_row, 1.0, clamp)
assert np.isclose(strain_c[2], d33f, rtol=1e-10, atol=0)
assert np.isclose(-stress_c[0], e31f, rtol=1e-10, atol=0)
assert np.isclose(stress_c[0], stress_c[1], rtol=1e-10, atol=0)
strain_free, _, _ = respond(C, e_row, 1.0)
assert np.isclose(strain_free[2], d[2], rtol=1e-10, atol=0)
assert strain_c[2] < strain_free[2]

# Direct effect: charge from normal stress and from in-plane strain
_, _, charge_normal = respond(C, e_row, 0.0, clamp, [0, 0, 1, 0, 0, 0])
assert np.isclose(charge_normal, d33f, rtol=1e-10, atol=0)
for s1, s2, s6 in [(1e-4, 0, 0), (2e-4, -5e-5, 3e-4), (0, 0, 1e-4)]:
    _, _, planar_charge = respond(C, e_row, 0.0, {0: s1, 1: s2, 5: s6})
    assert np.isclose(planar_charge, e31f * (s1 + s2), rtol=1e-10, atol=1e-16)

# Without C13 the clamp has no influence on the thickness strain
C_uncoupled = hexagonal(c11, c12, 0.0, c33, c44)
clamped_0, _, _ = respond(C_uncoupled, e_row, 1.0, clamp)
free_0, _, _ = respond(C_uncoupled, e_row, 1.0)
assert np.isclose(clamped_0[2], free_0[2], rtol=1e-10, atol=0)

# Symbolic proof that compliance and stiffness forms agree
a, b, c, g, p, q = sp.symbols("a b c g p q", real=True)
sym_s = sp.Matrix([[a, b, c], [b, a, c], [c, c, g]]).inv()
sym_d = sym_s * sp.Matrix([p, p, q])
sym_planar = sym_s[0, 0] + sym_s[0, 1]
sym_ratio = sym_s[0, 2] / sym_planar
assert sp.simplify(sym_ratio + c / g) == 0
assert sp.simplify(sym_d[2] - 2 * sym_d[0] * sym_ratio - q / g) == 0
assert sp.simplify(sym_d[0] / sym_planar - (p - q * c / g)) == 0

# Model with an internal coordinate u, solved together with strain S3
C_bare = hexagonal(430 * GPA, 130 * GPA, 100 * GPA, 430 * GPA, 120 * GPA)
e_bare = np.array([0.3, 0.3, -0.5, 0, 0, 0])
K, Z = 1000 * GPA, 8.0
coupling = np.array([-110, -110, 240, 0, 0, 0]) * GPA
hessian = np.array([[C_bare[2, 2], -coupling[2]], [-coupling[2], K]])
S3_model, u_model = np.linalg.solve(hessian, [e_bare[2], Z])
T1_model = C_bare[0, 2] * S3_model - coupling[0] * u_model - e_bare[0]
C_relaxed = C_bare - np.outer(coupling, coupling) / K
e_relaxed = e_bare + Z * coupling / K
assert np.linalg.eigvalsh(C_relaxed).min() > 0
model_d, model_e = film_formulas(C_relaxed, e_relaxed)
frozen_d, frozen_e = film_formulas(C_bare, e_bare)
assert np.isclose(S3_model, model_d, rtol=1e-10, atol=0)
assert np.isclose(-T1_model, model_e, rtol=1e-10, atol=0)
assert abs(frozen_d - model_d) > 0.1 * abs(model_d)

# Flat film-substrate stack: common in-plane strain, separate S3 values
Y, nu = 150 * GPA, 0.25
lame = Y * nu / ((1 + nu) * (1 - 2 * nu))
shear = Y / (2 * (1 + nu))
C_sub = hexagonal(lame + 2 * shear, lame, lame, lame + 2 * shear, shear)


def stack(ratio):
    """Film S3, common S1, substrate thickness change per film thickness.

    ratio is film thickness over substrate thickness; field is 1 V/m.
    """
    film_map = np.zeros((6, 3))
    film_map[:3] = [[1, 0, 0], [1, 0, 0], [0, 1, 0]]
    sub_map = np.zeros((6, 3))
    sub_map[:3] = [[1, 0, 0], [1, 0, 0], [0, 0, 1]]
    curvature = (ratio * film_map.T @ C @ film_map
                 + sub_map.T @ C_sub @ sub_map)
    force = ratio * film_map.T @ e_row
    planar, film3, sub3 = np.linalg.solve(curvature, force)
    return film3, planar, sub3 / ratio


film_2, planar_2, _ = stack(1e-2)
film_3, planar_3, sub_3 = stack(1e-3)
sub_limit = -2 * nu * e31f / Y
assert abs(film_3 - d33f) < 0.01 * PM       # remaining finite thickness ratio
assert abs((film_2 - d33f) / (film_3 - d33f) - 10) < 0.3
assert abs(planar_3) < 0.11 * abs(planar_2)
assert abs(sub_3 - sub_limit) < 0.01 * abs(sub_limit)
assert abs(stack(1e5)[0] - d[2]) < 1e-3 * PM

# Worked film under voltage
thickness, voltage = 1e-6, 1.0
field = voltage / thickness
strain_w, stress_w, _ = respond(C, e_row, field, clamp)
strain_f, _, _ = respond(C, e_row, field)

# Atomic units: bohr per (hartree/e), and e per bohr squared
bohr = physical_constants["Bohr radius"][0]
hartree = physical_constants["Hartree energy"][0]
d_atomic = bohr / (hartree / charge)
e_atomic = charge / bohr**2

print("Rough AlN-sized inputs")
for label, value in [("C11", c11), ("C12", c12), ("C13", c13),
                     ("C33", c33), ("C44", c44)]:
    print(f"{label} = {value / GPA:.0f} GPa")
print(f"e31 = {e31:.1f} C/m^2")
print(f"e33 = {e33:.1f} C/m^2")
print("Compliances and free-crystal coefficients")
for label, value in [("s11", s[0, 0]), ("s12", s[0, 1]),
                     ("s13", s[0, 2]), ("s33", s[2, 2]),
                     ("s11+s12", s[0, 0] + s[0, 1])]:
    print(f"{label} = {value * 1e12:.4f} 1/TPa")
print(f"d31 = {d[0] / PM:.4f} pm/V")
print(f"d33 = {d[2] / PM:.4f} pm/V")
print(f"s13/(s11+s12) = {s[0, 2] / (s[0, 0] + s[0, 1]):.4f}")
print(f"C13/C33 = {c13 / c33:.4f}")
print("Clamped film")
print(f"d33f from s and d = {d33f / PM:.4f} pm/V")
print(f"d33f from direct solution = {strain_c[2] / PM:.4f} pm/V")
print(f"d33 - d33f = {(d[2] - d33f) / PM:.4f} pm/V")
print(f"d33f/d33 = {d33f / d[2]:.4f}")
print(f"e31f from s and d = {e31f:.4f} C/m^2")
print(f"e31f from direct solution = {-stress_c[0]:.4f} C/m^2")
print(f"e31f/e31 = {e31f / e31:.4f}")
print(f"d33f = {d33f / d_atomic:.4f} atomic units")
print(f"e31f = {e31f / e_atomic:.5f} atomic units")
print("Film under voltage")
print(f"thickness = {thickness * 1e6:.1f} micrometre")
print(f"voltage = {voltage:.1f} V")
print(f"field = {field / 1e6:.1f} MV/m")
print(f"in-plane stress = {stress_w[0] / 1e6:.4f} MPa")
print(f"clamped thickness change = {strain_w[2] * thickness / PM:.4f} pm")
print(f"free thickness change = {strain_f[2] * thickness / PM:.4f} pm")
print("Flat stack with model substrate")
print(f"Y = {Y / GPA:.0f} GPa, nu = {nu:.2f}")
print(f"film S3/E3 at thickness ratio 0.01 = {film_2 / PM:.4f} pm/V")
print(f"film S3/E3 at thickness ratio 0.001 = {film_3 / PM:.4f} pm/V")
print(f"substrate part at ratio 0.001 = {sub_3 / PM:.4f} pm/V")
print(f"substrate part, thin-film limit = {sub_limit / PM:.4f} pm/V")
print("Internal-coordinate model, not AlN")
print(f"relaxed-ion d33f = {model_d / PM:.4f} pm/V")
print(f"frozen-ion d33f = {frozen_d / PM:.4f} pm/V")
print(f"relaxed-ion e31f = {model_e:.4f} C/m^2")
print(f"frozen-ion e31f = {frozen_e:.4f} C/m^2")
print("OK")
```

It prints:

```
Rough AlN-sized inputs
C11 = 400 GPa
C12 = 140 GPa
C13 = 110 GPa
C33 = 390 GPa
C44 = 120 GPa
e31 = -0.6 C/m^2
e33 = 1.5 C/m^2
Compliances and free-crystal coefficients
s11 = 2.9692 1/TPa
s12 = -0.8769 1/TPa
s13 = -0.5901 1/TPa
s33 = 2.8970 1/TPa
s11+s12 = 2.0923 1/TPa
d31 = -2.1406 pm/V
d33 = 5.0536 pm/V
s13/(s11+s12) = -0.2821
C13/C33 = 0.2821
Clamped film
d33f from s and d = 3.8462 pm/V
d33f from direct solution = 3.8462 pm/V
d33 - d33f = 1.2075 pm/V
d33f/d33 = 0.7611
e31f from s and d = -1.0231 C/m^2
e31f from direct solution = -1.0231 C/m^2
e31f/e31 = 1.7051
d33f = 1.9778 atomic units
e31f = -0.01788 atomic units
Film under voltage
thickness = 1.0 micrometre
voltage = 1.0 V
field = 1.0 MV/m
in-plane stress = 1.0231 MPa
clamped thickness change = 3.8462 pm
free thickness change = 5.0536 pm
Flat stack with model substrate
Y = 150 GPa, nu = 0.25
film S3/E3 at thickness ratio 0.01 = 3.8743 pm/V
film S3/E3 at thickness ratio 0.001 = 3.8490 pm/V
substrate part at ratio 0.001 = 3.4021 pm/V
substrate part, thin-film limit = 3.4103 pm/V
Internal-coordinate model, not AlN
relaxed-ion d33f = 3.8131 pm/V
frozen-ion d33f = -1.1628 pm/V
relaxed-ion e31f = -1.0620 C/m^2
frozen-ion e31f = 0.4163 C/m^2
OK
```
